# Thermal reduction of one oscillatory component of interlayer exchange coupling: verification in Python

```python
# RESULT UNDER TEST
# One oscillatory component of the interlayer coupling is reduced by heat as
#     A(T)/A(0) = x/sinh(x),   x = 2 pi k_B T D/(hbar v_F),
# if the reflection product R = r_A r_B varies slowly with energy.
# D: spacer thickness, v_F: Fermi velocity at the extremal spanning vector.
# Omega: grand potential; J = Omega(antiparallel) - Omega(parallel) per area.
# Units: eV, nm, K; the impurity chain uses hopping = lattice constant = hbar = 1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import zeta

kB = const.k / const.e
hbar = const.hbar / const.e
c_kin = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # hbar^2/2m, eV nm^2
to_mJ = const.e * 1e18 * 1e3                               # eV/nm^2 -> mJ/m^2
nodes, weights = np.polynomial.legendre.leggauss(24)


def thermal_factor(x):
    return x / np.sinh(x)


def panels(edges):
    """Gauss points and weights, one row for each interval between edges."""
    half = np.diff(edges)[:, None] / 2
    mid = (edges[1:] + edges[:-1])[:, None] / 2
    return mid + half * nodes, half * weights


# ---- Test 1: thermal average of a phase that is linear in energy
for x in (0.3, 1.0, 3.0):
    average = quad(lambda u: np.cos(u * x / np.pi) / (4 * np.cosh(u / 2)**2),
                   -60, 60, limit=400, epsabs=1e-12)[0]
    assert abs(average - thermal_factor(x)) < 1e-8

# ---- Test 2: two impurities in a long chain, by diagonalization
U, sep, wall = 0.1, 40, 600
n_sites = 2 * wall + sep + 1


def chain_levels(sites):
    diagonal = np.zeros(n_sites)
    diagonal[sites] = U
    return eigh_tridiagonal(diagonal, -np.ones(n_sites - 1), eigvals_only=True)


levels = [chain_levels(s) for s in ([wall, wall + sep], [wall], [wall + sep], [])]


def chain_interaction(T):
    omega = [-T * np.sum(np.logaddexp(0, -e / T)) for e in levels]
    return omega[0] - omega[1] - omega[2] + omega[3]


def chain_reflection_sum(T):
    """Round-trip logarithm summed over the poles of the Fermi function."""
    E = 1j * np.pi * T * (2 * np.arange(3000) + 1)
    root = np.sqrt(E * E - 4)
    z1, z2 = (-E + root) / 2, (-E - root) / 2
    z = np.where(abs(z1) < 1, z1, z2)          # exp(ik), decaying wave
    r = U / (z - 1 / z - U)
    return -2 * T * np.sum(np.log(1 - r * r * z**(2 * sep))).real


v_chain = 2.0                                   # velocity at half filling
R_chain = (U / (1j * v_chain - U))**2
omega_zero = -(R_chain * v_chain / (2j * sep)).imag / np.pi   # even separation
chain_rows = []
for T in (0.01, 0.02, 0.04):
    direct = chain_interaction(T)
    assert abs(direct / chain_reflection_sum(T) - 1) < 1e-3
    x = 2 * np.pi * T * sep / v_chain
    ratio = direct / omega_zero
    # 2 %: lattice dispersion and reflection vary a little over the window
    assert abs(ratio / thermal_factor(x) - 1) < 0.02
    chain_rows.append((x, ratio, thermal_factor(x)))

# ---- Example: free-electron spacer with copper's Fermi energy and a chosen step
E_F, V_step, D, T_room = 7.0, 1.5, 3.0, 300.0
k_F = np.sqrt(E_F / c_kin)
hv = 2 * c_kin * k_F                            # hbar v_F in eV nm
v_F = hv * 1e-9 / hbar


def x_of(D, T, hv_here=hv):
    return 2 * np.pi * kB * T * D / hv_here


def reflection_product(E):
    """r^2 for minority electrons at a potential step; E is normal energy."""
    E = np.asarray(E, dtype=complex)
    k, k_in = np.sqrt(E / c_kin), np.sqrt((E - V_step) / c_kin)
    return ((k - k_in) / (k + k_in))**2


def round_trip(E, D, harmonic=1):
    k = np.sqrt(np.asarray(E, dtype=complex) / c_kin)
    return -(reflection_product(E) * np.exp(2j * k * D))**harmonic / harmonic


def coupling_amplitude(D, T, harmonic=1):
    """Complex Z with J = Im Z, from energies E_F + i w."""
    window = hv / (2 * D)
    if T == 0:
        w, dw = panels(np.linspace(0, 60 * window, 61))
        weight = w / (2 * np.pi)
    else:
        count = int(np.ceil(60 * window / (2 * np.pi * kB * T))) + 2
        w, dw = panels(np.pi * kB * T * (2 * np.arange(count + 1) + 1))
        weight = kB * T * np.arange(1, count + 1)[:, None]
    total = np.sum(dw * weight * round_trip(E_F + 1j * w, D, harmonic))
    return total / (2 * np.pi * c_kin)


def coupling_real_axis(D, T):
    """The same J from real energies, in-plane integral done exactly."""
    def occupied(E):
        if T == 0:
            return np.maximum(E_F - E, 0)
        return kB * T * np.logaddexp(0, (E_F - E) / (kB * T))
    angle, da = panels(np.linspace(0, np.pi / 2, 41))
    E_low = V_step * np.sin(angle)**2
    part = np.sum(da * V_step * np.sin(2 * angle)
                  * round_trip(E_low, D) * occupied(E_low))
    top = np.sqrt((E_F + 40 * kB * T - V_step) / c_kin)
    p, dp = panels(np.linspace(0, top, 301))
    E_high = V_step + c_kin * p**2
    part += np.sum(dp * 2 * c_kin * p * round_trip(E_high, D) * occupied(E_high))
    return -part.imag / (4 * np.pi**2 * c_kin)


# ---- Test 3: two energy paths give the same coupling
Z0, ZT = coupling_amplitude(D, 0), coupling_amplitude(D, T_room)
for T, Z in ((0, Z0), (T_room, ZT)):
    assert abs(coupling_real_axis(D, T) - Z.imag) < 1e-5 * abs(Z)

# ---- Test 4: zero-temperature amplitude and thermal law in three dimensions
R_F = abs(reflection_product(E_F))
amplitude_formula = E_F * R_F / (4 * np.pi**2 * D**2)
assert abs(abs(Z0) / amplitude_formula - 1) < 0.04   # modulus corrected at relative order 1/D^2
thickness_rows = []
for thick in (3.0, 10.0, 20.0):
    full = abs(coupling_amplitude(thick, T_room) / coupling_amplitude(thick, 0))
    x = x_of(thick, T_room)
    assert abs(full / thermal_factor(x) - 1) < 0.01
    thickness_rows.append((thick, x, thermal_factor(x), full))

# ---- Test 5: slow reflection is needed (resonance of half-width gamma at E_F)
# The resonance is fixed in total energy, the same for every in-plane wave vector.
# If reflection depends on normal energy, as in the layer model above, the ratio
# for gamma = 0.05 eV is about 0.86 instead.
s = 2 * D / hv


def resonance_ratio(gamma):
    cold = quad(lambda w: gamma / (w + gamma) * np.exp(-s * w), 0, 60 / s,
                limit=300)[0]
    w = np.pi * kB * T_room * (2 * np.arange(400) + 1)
    return 2 * np.pi * kB * T_room * np.sum(
        gamma / (w + gamma) * np.exp(-s * w)) / cold


x_room = x_of(D, T_room)
factor = thermal_factor(x_room)
narrow, broad = resonance_ratio(0.05), resonance_ratio(20.0)
assert abs(broad / factor - 1) < 0.01
assert abs(narrow / factor - 1) > 0.10

# ---- Derived numbers and sizes of neglected effects
x_half = brentq(lambda x: thermal_factor(x) - 0.5, 0.1, 10)
T_half = x_half * hv / (2 * np.pi * kB * D)
D_half = x_half * hv / (2 * np.pi * kB * T_room)
step = 1e-3
log_slope = abs(np.log(reflection_product(E_F + step)
                       / reflection_product(E_F - step))) / (2 * step)
second = abs(coupling_amplitude(D, 0, 2) / Z0)
mu_shift = -np.pi**2 / 12 * (kB * T_room)**2 / E_F
lambda_ep = 0.13                                # rough, copper
path = hv / (2 * np.pi * lambda_ep * kB * T_room)
stiffness, atom_volume, moment = 0.005, 0.011, 1.7   # rough, cobalt
magnon_loss = (2 / moment * atom_volume * zeta(1.5)
               * (kB * T_room / (4 * np.pi * stiffness))**1.5)

print("Chain test: x, diagonalized ratio, x/sinh(x) (no units)")
for row in chain_rows:
    print("  %.4f  %.5f  %.5f" % row)
print("Fermi energy: %.2f eV; minority step: %.2f eV" % (E_F, V_step))
print("Spacer thickness: %.1f nm; temperature: %.0f K" % (D, T_room))
print("k_B T: %.5f eV" % (kB * T_room))
print("Fermi wave number: %.3f 1/nm" % k_F)
print("Fermi velocity: %.4e m/s" % v_F)
print("hbar v_F: %.4f eV nm" % hv)
print("Energy window hbar v_F/(2D): %.4f eV" % (hv / (2 * D)))
print("x: %.4f (no unit)" % x_room)
print("Thermal factor x/sinh(x): %.4f (no unit)" % factor)
print("Small-x estimate 1-x^2/6: %.4f (no unit)" % (1 - x_room**2 / 6))
print("Reflection product |R| at E_F: %.5f (no unit)" % R_F)
print("Amplitude at 0 K, formula: %.5f mJ/m^2" % (amplitude_formula * to_mJ))
print("Amplitude at 0 K, full step model: %.5f mJ/m^2" % (abs(Z0) * to_mJ))
print("Amplitude at 300 K, full step model: %.5f mJ/m^2" % (abs(ZT) * to_mJ))
print("J at 0 K and 300 K: %.5f, %.5f mJ/m^2" % (Z0.imag * to_mJ, ZT.imag * to_mJ))
print("Phase shift from 0 K to 300 K: %.5f rad" % np.angle(ZT / Z0))
print("At 300 K: D (nm), x, x/sinh(x), full step-model ratio")
for row in thickness_rows:
    print("  %.1f  %.4f  %.4f  %.4f" % row)
print("x at factor one half: %.4f (no unit)" % x_half)
print("Temperature of factor one half at 3 nm: %.0f K" % T_half)
print("Thickness of factor one half at 300 K: %.2f nm" % D_half)
print("Ratio, resonance half-width 0.05 eV: %.4f (no unit)" % narrow)
print("Ratio, resonance half-width 20 eV: %.4f (no unit)" % broad)
print("Neglected effects, example's own numbers:")
print("  |d ln R/dE| times window: %.4f (no unit)" % (log_slope * hv / (2 * D)))
print("  second/first round-trip amplitude: %.2e (no unit)" % second)
print("  chemical-potential shift: %.2e eV" % mu_shift)
print("  phase from that shift: %.2e rad" % (s * mu_shift))
print("  electron-phonon constant, rough input: %.2f (no unit)" % lambda_ep)
print("  phonon mean free path, rough: %.1f nm" % path)
print("  phonon damping exp(-D/path), rough: %.3f (no unit)" % np.exp(-D / path))
print("  spin stiffness, rough input: %.3f eV nm^2" % stiffness)
print("  atomic volume, rough input: %.3f nm^3" % atom_volume)
print("  atomic moment, rough input: %.1f Bohr magnetons" % moment)
print("  bulk magnetization loss, rough: %.4f (no unit)" % magnon_loss)
print("  squared magnetization, rough: %.3f (no unit)" % (1 - magnon_loss)**2)
print("  thermal factor if v_F is halved: %.4f (no unit)"
      % thermal_factor(x_of(D, T_room, hv / 2)))
print("success")
```

Output:

```
Chain test: x, diagonalized ratio, x/sinh(x) (no units)
  1.2566  0.77792  0.77835
  2.5133  0.40959  0.40985
  5.0265  0.06592  0.06597
Fermi energy: 7.00 eV; minority step: 1.50 eV
Spacer thickness: 3.0 nm; temperature: 300 K
k_B T: 0.02585 eV
Fermi wave number: 13.555 1/nm
Fermi velocity: 1.5692e+06 m/s
hbar v_F: 1.0329 eV nm
Energy window hbar v_F/(2D): 0.1721 eV
x: 0.4718 (no unit)
Thermal factor x/sinh(x): 0.9638 (no unit)
Small-x estimate 1-x^2/6: 0.9629 (no unit)
Reflection product |R| at E_F: 0.00363 (no unit)
Amplitude at 0 K, formula: 0.01145 mJ/m^2
Amplitude at 0 K, full step model: 0.01141 mJ/m^2
Amplitude at 300 K, full step model: 0.01099 mJ/m^2
J at 0 K and 300 K: 0.00473, 0.00458 mJ/m^2
Phase shift from 0 K to 300 K: -0.00266 rad
At 300 K: D (nm), x, x/sinh(x), full step-model ratio
  3.0  0.4718  0.9638  0.9638
  10.0  1.5727  0.6820  0.6819
  20.0  3.1453  0.2713  0.2713
x at factor one half: 2.1773 (no unit)
Temperature of factor one half at 3 nm: 1384 K
Thickness of factor one half at 300 K: 13.84 nm
Ratio, resonance half-width 0.05 eV: 0.7677 (no unit)
Ratio, resonance half-width 20 eV: 0.9632 (no unit)
Neglected effects, example's own numbers:
  |d ln R/dE| times window: 0.0555 (no unit)
  second/first round-trip amplitude: 4.53e-04 (no unit)
  chemical-potential shift: -7.85e-05 eV
  phase from that shift: -4.56e-04 rad
  electron-phonon constant, rough input: 0.13 (no unit)
  phonon mean free path, rough: 48.9 nm
  phonon damping exp(-D/path), rough: 0.941 (no unit)
  spin stiffness, rough input: 0.005 eV nm^2
  atomic volume, rough input: 0.011 nm^3
  atomic moment, rough input: 1.7 Bohr magnetons
  bulk magnetization loss, rough: 0.0089 (no unit)
  squared magnetization, rough: 0.982 (no unit)
  thermal factor if v_F is halved: 0.8657 (no unit)
success
```
